# Inferring the DMI constant from a domain-wall velocity plateau: a program that tests the result

```python
"""
Result under test: a DMI-held domain wall has the largest steady velocity
    v_D = pi*gamma*|D|/(2*M),   hence   |D| = 2*M*v/(pi*gamma)
if a measured velocity plateau v lies at v_D.
M: magnetization, D: interfacial DMI constant (J/m2), gamma: gyromagnetic
ratio, A: exchange stiffness, K: effective perpendicular anisotropy,
width = sqrt(A/K): wall width parameter, alpha: damping, t: film thickness.
The full 1D Landau-Lifshitz-Gilbert (LLG) equation is integrated in reduced
units: length width, field 2K/M, time 1/(gamma*2K/M), DMI d = D/sqrt(A*K).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

# ---------- inputs ----------
M = 6.0e5
v_plateau = 200.0
g_factor = 2.0
A = 10e-12
K = 0.4e6
thickness = 1e-9
alpha0 = 0.3
gamma = g_factor * const.e / (2 * const.m_e)


def infer_dmi(velocity, magnetization=M, gyro=gamma):
    return 2 * magnetization * velocity / (np.pi * gyro)


D = infer_dmi(v_plateau)
width = np.sqrt(A / K)
B_walker = alpha0 * v_plateau / (gamma * width)
velocity_unit = width * gamma * 2 * K / M
time_unit = 1 / (gamma * 2 * K / M)
d_reduced = D / np.sqrt(A * K)

# ---------- DMI energy of the wall from its definition ----------
x_fine = np.linspace(-25, 25, 20001)
for phi in (0.0, 0.7, 2.0, np.pi):
    mx_wall = np.cos(phi) / np.cosh(x_fine)
    mz_wall = -np.tanh(x_fine)
    density = (mz_wall * np.gradient(mx_wall, x_fine)
               - mx_wall * np.gradient(mz_wall, x_fine))
    integral = np.sum(density) * (x_fine[1] - x_fine[0])
    assert abs(integral - np.pi * np.cos(phi)) < 1e-4

# ---------- mean velocity of a rotating rigid wall ----------
b_high = 2.0


def angle_rate(psi):
    # time in units of width/(alpha*v_D)
    return (b_high - np.sin(psi)) / (1 + alpha0**2)


def wall_speed(psi):
    # in units of v_D
    return np.sin(psi) + alpha0**2 * angle_rate(psi)


turn_time = quad(lambda p: 1 / angle_rate(p), 0, 2 * np.pi)[0]
turn_path = quad(lambda p: wall_speed(p) / angle_rate(p), 0, 2 * np.pi)[0]
mean_quadrature = turn_path / turn_time
mean_formula = b_high - np.sqrt(b_high**2 - 1) / (1 + alpha0**2)
assert abs(mean_quadrature - mean_formula) < 1e-8

# ---------- full LLG with a free wall profile, many cases at once ----------
# each case: (DMI relative to the example, damping, field / Walker field)
cases = [(1.0, alpha0, f) for f in (0.5, 0.9, 0.96, 1.0, 1.04, 1.08, b_high)]
cases += [(0.5, alpha0, f) for f in (0.96, 1.0, 1.04, 1.08)]
cases += [(1.0, 2 * alpha0, f) for f in (0.96, 1.0, 1.04)]
table = np.array(cases)
dmi = d_reduced * table[:, 0:1]
damping = table[:, 1:2]
field = table[:, 2:3] * damping * np.pi * dmi / 4

cells, dx, dt = 100, 0.3, 0.05
steps_per_record, records = 20, 600
x = (np.arange(cells + 2) - (cells + 1) / 2) * dx
m = np.zeros((3, len(cases), cells + 2))
m[0] = -1 / np.cosh(x)
m[2] = -np.tanh(x)
m[:, :, 0] = np.array([0.0, 0.0, 1.0])[:, None]
m[:, :, -1] = np.array([0.0, 0.0, -1.0])[:, None]
slope_factor = dmi / (2 * dx)
prefactor = -1 / (1 + damping**2)


def cross(a, b):
    out = np.empty(a.shape)
    out[0] = a[1] * b[2] - a[2] * b[1]
    out[1] = a[2] * b[0] - a[0] * b[2]
    out[2] = a[0] * b[1] - a[1] * b[0]
    return out


def llg_rate(state):
    centre = state[:, :, 1:-1]
    left, right = state[:, :, :-2], state[:, :, 2:]
    # the part of the exchange field along m gives no torque and is left out
    h = (left + right) / dx**2
    slope = (right - left) * slope_factor
    h[0] += slope[2]
    h[2] += centre[2] + field - slope[0]
    torque = cross(centre, h)
    rate = np.zeros(state.shape)
    rate[:, :, 1:-1] = prefactor * (torque + damping * cross(centre, torque))
    return rate


offset = np.zeros(len(cases))
position = np.zeros((records, len(cases)))
for record in range(records):
    for _ in range(steps_per_record):
        k1 = llg_rate(m)
        k2 = llg_rate(m + 0.5 * dt * k1)
        k3 = llg_rate(m + 0.5 * dt * k2)
        k4 = llg_rate(m + dt * k3)
        m = m + dt / 6 * (k1 + 2 * (k2 + k3) + k4)
        m /= np.sqrt(m[0]**2 + m[1]**2 + m[2]**2)
    local = 0.5 * dx * m[2, :, 1:-1].sum(axis=1)
    position[record] = local + offset
    # the window follows the wall by whole cells
    ahead = local > dx
    if ahead.any():
        m[:, ahead, 1:-1] = m[:, ahead, 2:]
        offset[ahead] += dx

record_time = steps_per_record * dt
speed = (position[-1] - position[-201]) / (200 * record_time)
# for the wall at b_high, average over five turns
v_D_reduced = np.pi * d_reduced / 4
turn_reduced = turn_time / (alpha0 * v_D_reduced)
window = int(round(5 * turn_reduced / record_time))
speed[6] = (position[-1, 6] - position[-1 - window, 6]) / (window * record_time)

ratio = speed / v_D_reduced
peak_main = ratio[:6].max()
peak_half = ratio[7:11].max()
peak_damped = ratio[11:].max()
# tolerances: finite cell size, finite run time and the free profile
assert abs(ratio[0] - 0.5) < 0.015
assert abs(peak_main - 1) < 0.04
assert abs(peak_half - 0.5) < 0.02
assert abs(peak_damped - 1) < 0.04
assert abs(ratio[6] - mean_formula) < 0.10
v_peak_llg = peak_main * v_plateau
D_recovered = infer_dmi(v_peak_llg)


# ---------- magnetostatic energy of the wall's own charges ----------
def wall_demag_factor(t_over_width):
    def integrand(p):
        s = p * t_over_width
        return (1 + np.expm1(-s) / s) / np.cosh(np.pi * p / 2)**2
    return np.pi / 2 * quad(integrand, 0, 20)[0]


thin = 0.01
assert abs(wall_demag_factor(thin) / (thin * np.log(2) / np.pi) - 1) < 0.01
N_wall = wall_demag_factor(thickness / width)
K_N = 0.5 * const.mu_0 * M**2 * N_wall
angles = np.linspace(0, np.pi, 20001)


def top_speed(dmi_constant):
    torque = (np.pi * dmi_constant * np.sin(angles)
              - 2 * width * K_N * np.sin(2 * angles))
    return gamma / (2 * M) * torque.max()


D_with_demag = brentq(lambda value: top_speed(value) - v_plateau,
                      0.5 * D, 1.5 * D)
v_without_dmi = gamma * width * K_N / M
assert abs(top_speed(0.0) / v_without_dmi - 1) < 1e-5
D_neel = 4 * width * K_N / np.pi
D_spiral = 4 * np.sqrt(A * K) / np.pi
assert D_neel < D < D_spiral
assert abs(D_with_demag / D - 1) < 0.03
assert abs(D * 1e3 - 0.43) < 0.01

# ---------- report ----------
mJ = 1e3
print(f"magnetization M = {M:.2e} A/m")
print(f"plateau velocity = {v_plateau:.0f} m/s")
print(f"g factor = {g_factor:.1f}")
print(f"gamma = {gamma:.4e} rad/(s T)")
print(f"inferred |D| = {D*mJ:.4f} mJ/m2")
print(f"inferred |D| = {D:.3e} J/m2")
print(f"exchange A = {A*1e12:.0f} pJ/m")
print(f"effective anisotropy K = {K*1e-6:.1f} MJ/m3")
print(f"film thickness = {thickness*1e9:.1f} nm")
print(f"damping alpha = {alpha0:.1f}")
print(f"wall width parameter = {width*1e9:.2f} nm")
print(f"Walker field = {B_walker*1e3:.1f} mT")
print(f"reduced DMI D/sqrt(AK) = {d_reduced:.4f}")
print(f"LLG velocity unit = {velocity_unit:.1f} m/s")
print(f"LLG time unit = {time_unit*1e12:.2f} ps")
print(f"LLG cell size = {dx*width*1e9:.2f} nm")
print(f"LLG run time = {records*record_time*time_unit*1e9:.2f} ns")
print("LLG mean over the final window (just above B_W not a long-time mean):")
for (_, _, f), r in zip(cases[:7], ratio[:7]):
    print(f"  B/B_W = {f:.2f}: v = {r*v_plateau:.1f} m/s")
print(f"LLG peak velocity = {v_peak_llg:.1f} m/s")
print(f"|D| recovered from LLG peak = {D_recovered*mJ:.4f} mJ/m2")
print(f"LLG peak / v_D, example = {peak_main:.4f}")
print(f"LLG transient peak above B_W / v_D of example, half reduced DMI = {peak_half:.4f}")
print(f"LLG peak / v_D, doubled damping = {peak_damped:.4f}")
print(f"rigid-wall mean v/v_D at B/B_W = 2: {mean_formula:.4f}")
print(f"same by quadrature: {mean_quadrature:.4f}")
print(f"wall demagnetizing factor N = {N_wall:.4f}")
print(f"wall magnetostatic K_N = {K_N*1e-3:.2f} kJ/m3")
print(f"top steady velocity without DMI = {v_without_dmi:.1f} m/s")
print(f"|D| with wall magnetostatics = {D_with_demag*mJ:.4f} mJ/m2")
print(f"change from magnetostatics = {100*(D_with_demag/D-1):.2f} %")
print(f"least |D| for a Neel wall at rest = {D_neel*mJ:.3f} mJ/m2")
print(f"|D| for zero wall energy, no stray field = {D_spiral*mJ:.2f} mJ/m2")
print(f"|D| if plateau is 0.9 v_D = {infer_dmi(v_plateau/0.9)*mJ:.3f} mJ/m2")
print(f"|D| if M is 10 % lower = {infer_dmi(v_plateau, 0.9*M)*mJ:.3f} mJ/m2")
D_g = infer_dmi(v_plateau, M, gamma * 2.1 / g_factor)
print(f"|D| if g = 2.1: {D_g*mJ:.3f} mJ/m2")
print("all assertions hold")
```

It prints:

```
magnetization M = 6.00e+05 A/m
plateau velocity = 200 m/s
g factor = 2.0
gamma = 1.7588e+11 rad/(s T)
inferred |D| = 0.4344 mJ/m2
inferred |D| = 4.344e-04 J/m2
exchange A = 10 pJ/m
effective anisotropy K = 0.4 MJ/m3
film thickness = 1.0 nm
damping alpha = 0.3
wall width parameter = 5.00 nm
Walker field = 68.2 mT
reduced DMI D/sqrt(AK) = 0.2172
LLG velocity unit = 1172.5 m/s
LLG time unit = 4.26 ps
LLG cell size = 1.50 nm
LLG run time = 2.56 ns
LLG mean over the final window (just above B_W not a long-time mean):
  B/B_W = 0.50: v = 99.1 m/s
  B/B_W = 0.90: v = 178.1 m/s
  B/B_W = 0.96: v = 189.8 m/s
  B/B_W = 1.00: v = 197.2 m/s
  B/B_W = 1.04: v = 99.2 m/s
  B/B_W = 1.08: v = 192.7 m/s
  B/B_W = 2.00: v = 82.0 m/s
LLG peak velocity = 197.2 m/s
|D| recovered from LLG peak = 0.4283 mJ/m2
LLG peak / v_D, example = 0.9861
LLG transient peak above B_W / v_D of example, half reduced DMI = 0.4966
LLG peak / v_D, doubled damping = 0.9877
rigid-wall mean v/v_D at B/B_W = 2: 0.4110
same by quadrature: 0.4110
wall demagnetizing factor N = 0.0420
wall magnetostatic K_N = 9.50 kJ/m3
top steady velocity without DMI = 13.9 m/s
|D| with wall magnetostatics = 0.4302 mJ/m2
change from magnetostatics = -0.96 %
least |D| for a Neel wall at rest = 0.061 mJ/m2
|D| for zero wall energy, no stray field = 2.55 mJ/m2
|D| if plateau is 0.9 v_D = 0.483 mJ/m2
|D| if M is 10 % lower = 0.391 mJ/m2
|D| if g = 2.1: 0.414 mJ/m2
all assertions hold
```
